# Why photon recycling lengthens the observed radiative lifetime but leaves the emission rate per existing pair unchanged: a numerical check

```python
# Photon recycling in a p-type film at low injection.
# Result under test: excess pairs decay with lifetime
#     tau = 1 / (A + (1 - P) * R),   R = B * N_A,
# while each pair still emits at the unchanged rate R.
# A: nonradiative rate, B: band-to-band emission coefficient,
# N_A: acceptor density, P: probability that an emitted photon is
# reabsorbed band-to-band in the film. eta = R / (A + R).
# All internal quantities are in SI units; printed units are labelled.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

h, hbar, c = const.h, const.hbar, const.c
kB, q, m0 = const.k, const.e, const.m_e

# Rough typical values for a GaAs film between thick AlGaAs barriers
# (about 500 nm or more, so that guided light does not tunnel out)
T_room = 300.0
gap = 1.42 * q
tail_energy = 7e-3 * q
alpha_gap = 8e5
index_film, index_barrier, index_group = 3.6, 3.4, 5.0
mass_e, mass_h = 0.067 * m0, 0.50 * m0
thickness = 1e-6
N_A = 1e23
A = 1e6
parasitic = 1e3
auger = 1e-41
mobility = 0.4
T_warm = 350.0

# Direction cosines (to the film normal) that bound guided and escaping rays
mu_guided = np.sqrt(1 - (index_barrier / index_film) ** 2)
mu_cone = np.sqrt(1 - 1 / index_film ** 2)


def spectrum(T, nodes=80, edge="tail"):
    """Absorption and emission weights on a grid x = (E - gap)/kT."""
    y, w = np.polynomial.legendre.leggauss(nodes)
    x = np.concatenate([-6 * (y + 1), 15 * (y + 1)])
    weight = np.concatenate([6 * w, 15 * w])
    energy = gap + x * kB * T
    if edge == "tail":
        alpha = alpha_gap * np.exp(np.minimum(x, 0) * kB * T / tail_energy)
    else:
        alpha = alpha_gap * np.sqrt(np.maximum(x, 1e-60))
    emission = weight * kB * T * alpha * energy ** 2 * np.exp(-x)
    return alpha, emission


def band_density(mass, T):
    return 2 * (mass * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5


def emission_coefficient(T, edge="tail"):
    """B from detailed balance; the factor exp(-gap/kT) cancels."""
    emission = spectrum(T, edge=edge)[1]
    states = band_density(mass_e, T) * band_density(mass_h, T)
    return 8 * np.pi * index_film ** 2 / (h ** 3 * c ** 2) * emission.sum() / states


def photon_fate(d, T=T_room, loss=0.0, reflect=0.0, nodes=80, edge="tail"):
    """Probabilities of band-to-band reabsorption and of front escape."""
    alpha, emission = spectrum(T, nodes, edge)
    share = emission / emission.sum()
    total = alpha + loss
    y, w = np.polynomial.legendre.leggauss(nodes)

    def caught(length, low, high):
        mu = low + (high - low) * (y + 1) / 2
        t = total[:, None] * length / mu
        return (1 + np.expm1(-t) / t) @ (w * (high - low) / 2)

    cone_open = caught(d, mu_cone, 1.0)
    cone_mirror = caught(2 * d, mu_cone, 1.0)
    absorbed = (mu_guided + caught(2 * d, mu_guided, mu_cone)
                + (1 - reflect) * cone_open + reflect * cone_mirror)
    P = np.sum(share * alpha / total * absorbed)
    front = (1 - reflect) / 2 * np.sum(share * (1 - mu_cone - cone_open))
    return P, front


def lifetime(nonrad, rad, P):
    return 1 / (nonrad + (1 - P) * rad)


B = emission_coefficient(T_room)
R = B * N_A
P, P_front = photon_fate(thickness)
eta = R / (A + R)
tau = lifetime(A, R, P)
tau_without = 1 / (A + R)

# Test of B: absorbed thermal photons, counted mode by mode, divided by the
# product of numerically integrated equilibrium carrier densities.
kT = kB * T_room


def thermal_absorption(x):
    energy = gap + x * kT
    k = index_film * energy / (hbar * c)
    modes = 2 * 4 * np.pi * k ** 2 / (2 * np.pi) ** 3 * index_film / (hbar * c)
    alpha = alpha_gap * np.exp(min(x, 0.0) * kT / tail_energy)
    return alpha * c / index_film * modes / np.expm1(energy / kT) * kT


def carriers(mass):
    def filled(x):
        states = (2 * mass) ** 1.5 / (2 * np.pi ** 2 * hbar ** 3)
        return states * np.sqrt(x * kT) * kT / (np.exp(x + gap / (2 * kT)) + 1)
    return quad(filled, 0, 50, epsabs=0, epsrel=1e-9, limit=200)[0]


thermal_rate = sum(quad(thermal_absorption, a, b, epsabs=0, epsrel=1e-9,
                        limit=200)[0] for a, b in [(-12, 0), (0, 40)])
B_thermal = thermal_rate / (carriers(mass_e) * carriers(mass_h))
assert abs(B_thermal / B - 1) < 1e-5

# Quadrature convergence of P
P_shift = abs(P - photon_fate(thickness, nodes=40)[0])
assert P_shift < 1e-5

# Ray-traced histories: photon fate comes from free paths, not from P.
rng = np.random.default_rng(7)
below = 1 / (kT / tail_energy - 1)
size = 2_000_000
x_draw = np.where(rng.random(size) < below / (1 + below),
                  -below * rng.exponential(size=size), rng.exponential(size=size))
energy_draw = gap + x_draw * kT
keep = rng.random(size) < (energy_draw / (gap + 20 * kT)) ** 2
alpha_pool = alpha_gap * np.exp(np.minimum(x_draw[keep], 0) * kT / tail_energy)


def follow_pairs(nonrad, rad, recycle=True, pairs=200_000):
    clock = np.zeros(pairs)
    alive = np.arange(pairs)
    emitted = reabsorbed = front = 0
    while alive.size:
        clock[alive] += rng.exponential(1 / (nonrad + rad), alive.size)
        alive = alive[rng.random(alive.size) < rad / (nonrad + rad)]
        m = alive.size
        emitted += m
        alpha = alpha_pool[rng.integers(alpha_pool.size, size=m)]
        z = thickness * rng.random(m)          # depth below the front
        mu = rng.uniform(-1, 1, m)             # negative: toward the front
        reach = rng.exponential(size=m) / alpha * np.abs(mu)
        up, cone = mu < 0, np.abs(mu) > mu_cone
        to_exit = np.where(up, np.where(cone, z, z + thickness), thickness - z)
        absorbed = (np.abs(mu) < mu_guided) | (reach < to_exit)
        reabsorbed += absorbed.sum()
        front += np.sum(up & cone & ~absorbed)
        alive = alive[absorbed] if recycle else alive[:0]
    return clock, emitted, reabsorbed, front


clock, emitted, reabsorbed, front = follow_pairs(A, R)
rate_seen = emitted / clock.sum()
assert abs(reabsorbed / emitted - P) < 0.004
assert abs(clock.mean() / tau - 1) < 0.012
for multiple in (0.5, 1.0, 2.0):               # the decay is exponential
    assert abs(np.mean(clock > multiple * tau) - np.exp(-multiple)) < 0.006
assert abs(rate_seen / R - 1) < 0.012          # rate per existing pair is unchanged
assert abs(emitted / clock.size / (eta / (1 - eta * P)) - 1) < 0.012
assert abs(front / clock.sum() / (P_front * R) - 1) < 0.06
front_yield = eta * P_front / (1 - eta * P)
assert abs(front / clock.size / front_yield - 1) < 0.06

clock_off, emitted_off, _, _ = follow_pairs(A, R, recycle=False)
rate_off = emitted_off / clock_off.sum()
assert abs(clock_off.mean() / tau_without - 1) < 0.012
assert abs(rate_off / R - 1) < 0.012

A_poor = 1e9
gain_poor = lifetime(A_poor, R, P) * (A_poor + R)
clock_poor = follow_pairs(A_poor, R)[0]
assert abs(clock_poor.mean() / lifetime(A_poor, R, P) - 1) < 0.012

# Photon flight: carriers and photons in transit as two coupled populations
alpha, emission = spectrum(T_room)
share = emission / emission.sum()
flight = index_group / c * np.sum(share / (alpha + parasitic))
coupled = np.array([[-(A + R), P / flight], [R, -1 / flight]])
slow_rate = np.min(np.abs(np.linalg.eigvals(coupled)))
flight_shift = 1 / (slow_rate * tau) - 1
assert abs(flight_shift) < 1e-3


# Finite injection: time for the excess density to fall by a factor e
def fall_time(ratio):
    return quad(lambda s: lifetime(A, R * (1 + ratio * np.exp(-s)), P), 0, 1)[0]


assert abs(fall_time(1e-6) / tau - 1) < 1e-5

# Other neglected effects
P_loss = photon_fate(thickness, loss=parasitic)[0]
reflectance = ((index_film - 1) / (index_film + 1)) ** 2
P_reflect = photon_fate(thickness, reflect=reflectance)[0]
auger_rate = auger * N_A ** 2
B_root = emission_coefficient(T_room, edge="root")
P_root = photon_fate(thickness, edge="root")[0]
B_warm = emission_coefficient(T_warm)
P_warm = photon_fate(thickness, T=T_warm)[0]
diffusion = mobility * kT / q
mixing = thickness ** 2 / (np.pi ** 2 * diffusion)
degeneracy = N_A / (2 ** 1.5 * band_density(mass_h, T_room))
far_guided = mu_guided * np.sum(share * np.exp(-alpha * 1e-4))
assert mixing < 0.01 / R


def percent(new):
    return 100 * (new / tau - 1)


print(f"Temperature: {T_room:.0f} K")
print(f"Band gap: {gap / q:.2f} eV")
print(f"Absorption tail energy: {tail_energy / q * 1e3:.1f} meV")
print(f"Absorption at and above gap: {alpha_gap / 100:.0f} cm^-1")
print(f"Index film, barrier, group: {index_film}, {index_barrier}, {index_group}")
print(f"Masses electron, hole: {mass_e / m0:.3f}, {mass_h / m0:.2f} m0")
print(f"Film thickness: {thickness * 1e6:.1f} um")
print(f"Acceptor density: {N_A / 1e6:.1e} cm^-3")
print(f"Nonradiative lifetime: {1e9 / A:.0f} ns")
print(f"Emission coefficient B: {B * 1e6:.3e} cm^3/s")
print(f"B from thermal photon count: {B_thermal * 1e6:.3e} cm^3/s")
print(f"Microscopic radiative lifetime 1/R: {1e9 / R:.2f} ns")
print(f"Microscopic emission rate R: {R:.3e} s^-1")
print(f"Guided share of directions: {mu_guided:.4f}")
print(f"Front escape cone, cosine limit: {mu_cone:.4f}")
print(f"Reabsorption probability P: {P:.4f}")
print(f"P shift, 40 to 80 nodes: {P_shift:.1e}")
print(f"Front escape probability, no reflection: {P_front:.4f}")
print(f"Substrate loss probability: {1 - P - P_front:.4f}")
print(f"Recycling factor 1/(1-P): {1 / (1 - P):.3f}")
print(f"Observed radiative lifetime: {1e9 / (R * (1 - P)):.2f} ns")
print(f"Internal efficiency eta: {eta:.4f}")
print(f"Total lifetime without recycling: {tau_without * 1e9:.2f} ns")
print(f"Total lifetime with recycling: {tau * 1e9:.2f} ns")
print(f"Total lengthening factor: {tau / tau_without:.3f}")
print(f"Mean emissions per initial pair: {eta / (1 - eta * P):.3f}")
print(f"Front photon yield, no reflection: {100 * front_yield:.2f} %")
print(f"Histories, lifetime recycling on: {clock.mean() * 1e9:.2f} ns")
print(f"Histories, lifetime recycling off: {clock_off.mean() * 1e9:.2f} ns")
print(f"Histories, emission rate on: {rate_seen:.3e} s^-1")
print(f"Histories, emission rate off: {rate_off:.3e} s^-1")
print(f"Histories, reabsorbed share: {reabsorbed / emitted:.4f}")
print(f"Lengthening at {1e9 / A_poor:.0f} ns nonradiative: {gain_poor:.4f}")
for d in (0.3e-6, 1e-6, 3e-6):
    P_d = photon_fate(d)[0]
    print(f"d = {d * 1e6:.1f} um: P = {P_d:.4f}, "
          f"radiative lifetime = {1e9 / (R * (1 - P_d)):.2f} ns")
print(f"Parasitic absorption assumed: {parasitic / 100:.0f} cm^-1")
print(f"Lifetime shift, parasitic: {percent(lifetime(A, R, P_loss)):.2f} %")
print(f"Front reflectance in cone: {reflectance:.3f}")
print(f"Lifetime shift, reflection: {percent(lifetime(A, R, P_reflect)):.2f} %")
print(f"Auger coefficient assumed: {auger * 1e12:.0e} cm^6/s")
print(f"Lifetime shift, Auger: {percent(lifetime(A + auger_rate, R, P)):.2f} %")
print(f"1/e time shift, injection 0.01 N_A: {percent(fall_time(0.01)):.2f} %")
print(f"1/e time shift, injection 1 N_A: {percent(fall_time(1.0)):.1f} %")
print(f"Square-root edge: B = {B_root * 1e6:.2e} cm^3/s, P = {P_root:.4f}")
print(f"Square-root edge: lifetime = "
      f"{lifetime(A, B_root * N_A, P_root) * 1e9:.2f} ns")
print(f"At {T_warm:.0f} K: B = {B_warm * 1e6:.2e} cm^3/s, P = {P_warm:.4f}")
print(f"At {T_warm:.0f} K: lifetime = "
      f"{lifetime(A, B_warm * N_A, P_warm) * 1e9:.2f} ns")
print(f"Electron mobility assumed: {mobility * 1e4:.0f} cm^2/Vs")
print(f"Diffusive mixing time: {mixing * 1e12:.2f} ps")
print(f"Mean photon flight time, with parasitic: {flight * 1e12:.3f} ps")
print(f"Lifetime shift, photon flight: {100 * flight_shift:.1e} %")
print(f"Hole degeneracy correction: {100 * degeneracy:.2f} %")
print(f"Photons guided beyond 100 um: {100 * far_guided:.2f} %")
print("every check passed")
```

It prints:

```
Temperature: 300 K
Band gap: 1.42 eV
Absorption tail energy: 7.0 meV
Absorption at and above gap: 8000 cm^-1
Index film, barrier, group: 3.6, 3.4, 5.0
Masses electron, hole: 0.067, 0.50 m0
Film thickness: 1.0 um
Acceptor density: 1.0e+17 cm^-3
Nonradiative lifetime: 1000 ns
Emission coefficient B: 7.766e-10 cm^3/s
B from thermal photon count: 7.766e-10 cm^3/s
Microscopic radiative lifetime 1/R: 12.88 ns
Microscopic emission rate R: 7.766e+07 s^-1
Guided share of directions: 0.3287
Front escape cone, cosine limit: 0.9606
Reabsorption probability P: 0.6957
P shift, 40 to 80 nodes: 1.5e-13
Front escape probability, no reflection: 0.0143
Substrate loss probability: 0.2900
Recycling factor 1/(1-P): 3.286
Observed radiative lifetime: 42.31 ns
Internal efficiency eta: 0.9873
Total lifetime without recycling: 12.71 ns
Total lifetime with recycling: 40.60 ns
Total lengthening factor: 3.193
Mean emissions per initial pair: 3.153
Front photon yield, no reflection: 4.51 %
Histories, lifetime recycling on: 40.52 ns
Histories, lifetime recycling off: 12.68 ns
Histories, emission rate on: 7.773e+07 s^-1
Histories, emission rate off: 7.785e+07 s^-1
Histories, reabsorbed share: 0.6955
Lengthening at 1 ns nonradiative: 1.0528
d = 0.3 um: P = 0.5013, radiative lifetime = 25.82 ns
d = 1.0 um: P = 0.6957, radiative lifetime = 42.31 ns
d = 3.0 um: P = 0.8521, radiative lifetime = 87.08 ns
Parasitic absorption assumed: 10 cm^-1
Lifetime shift, parasitic: -0.69 %
Front reflectance in cone: 0.319
Lifetime shift, reflection: 0.67 %
Auger coefficient assumed: 1e-29 cm^6/s
Lifetime shift, Auger: -0.40 %
1/e time shift, injection 0.01 N_A: -0.60 %
1/e time shift, injection 1 N_A: -37.0 %
Square-root edge: B = 5.18e-10 cm^3/s, P = 0.7479
Square-root edge: lifetime = 71.16 ns
At 350 K: B = 5.46e-10 cm^3/s, P = 0.7042
At 350 K: lifetime = 58.37 ns
Electron mobility assumed: 4000 cm^2/Vs
Diffusive mixing time: 9.80 ps
Mean photon flight time, with parasitic: 0.099 ps
Lifetime shift, photon flight: 5.3e-04 %
Hole degeneracy correction: 0.40 %
Photons guided beyond 100 um: 0.31 %
every check passed
```
